# Transient growth rate of hemispherical islands on a square lattice

## The growth rate and thickness on a square lattice

Consider a flat substrate on which atomic layer deposition starts only at isolated sites. The sites form a square lattice of pitch $L$, which is also the distance between nearest neighbours. The number of deposition cycles is $n$, and it is treated as a continuous variable. On a flat, closed film each cycle adds the thickness $G$, called the planar growth per cycle. The volume of deposit belonging to one lattice cell is $V$, and the mean thickness is this volume divided by the cell area,

$$
H=\frac{V}{L^2}.
$$

This is the thickness that a weighing of the deposit gives once the film density is known. It is defined even while part of the substrate is bare. The quantity to be found is the growth rate relative to that of a planar film,

$$
g=\frac{1}{G}\frac{dH}{dn}. \tag{1}
$$

A closed flat film has $g=1$.

Four assumptions define the model. All islands start together at $n=0$, from seeds of negligible size. The bare substrate takes up no material during the cycles considered. Each dose saturates every exposed part of the film, so that shadowing and lack of precursor play no part. Finally, the exposed film advances along its own normal by $G$ per cycle, whatever its orientation or curvature. The last assumption turns a geometrical problem into a growth law, and it is the one that fails for faceted crystals and for very small islands.

Under these assumptions an island is a hemisphere. The normal of a sphere is radial, so a spherical surface that advances along its normal remains a sphere about the same centre. Its radius obeys $dr/dn=G$, and with a negligible seed

$$
r=Gn. \tag{2}
$$

The centre lies in the substrate plane, so the deposit above that plane is half a ball. The description survives contact between islands. If every point within a distance $dr$ of a union of balls of radius $r$ is added to it, the result is the union of balls of radius $r+dr$ about the same centres. The deposit is therefore the part above the substrate of the union of equal balls, at every stage. Since $dn=dr/G$, equation (1) becomes

$$
g=\frac{dH}{dr}. \tag{3}
$$

The radius thus serves as a clock. It is also the thickness that a planar film would have reached after the same number of cycles.

Let $\rho$ be the lateral distance from a point of the substrate to the nearest island centre. Of all the equal balls, the one with the nearest centre reaches highest above that point. The film height there is

$$
h=\sqrt{r^2-\rho^2}\quad(\rho<r),\qquad h=0\quad(\rho\ge r).
$$

The points nearest to a given centre form a square of side $L$ around it, and $H$ is the average of $h$ over this square. Differentiation with respect to $r$ gives

$$
g=\frac{1}{L^2}\int_{\rho<r}\frac{r}{\sqrt{r^2-\rho^2}}\,dx\,dy, \tag{4}
$$

where the integral covers the part of the square with $\rho<r$. The moving edge of this region adds nothing, because $h$ vanishes there. The integrand becomes infinite at the edge, but as an inverse square root, which can be integrated.

The integrand has a direct meaning. The slope of the surface has magnitude $|\nabla h|=\rho/\sqrt{r^2-\rho^2}$, so an area $dx\,dy$ of the substrate lies below a film surface of area

$$
\sqrt{1+|\nabla h|^2}\,dx\,dy
=\sqrt{\frac{r^2-\rho^2+\rho^2}{r^2-\rho^2}}\,dx\,dy
=\frac{r}{\sqrt{r^2-\rho^2}}\,dx\,dy .
$$

Equation (4) therefore says that

$$
g=\frac{A}{L^2}, \tag{5}
$$

where $A$ is the exposed film area per island. The growth rate exceeds the planar rate whenever the exposed film area is larger than the area of the whole substrate, bare parts included.

For $r\le L/2$ the islands are separate. The footprint of each is a full disc, and polar coordinates give

$$
A=\int_0^r\frac{r}{\sqrt{r^2-\rho^2}}\,2\pi\rho\,d\rho
=2\pi r\left[-\sqrt{r^2-\rho^2}\right]_0^r=2\pi r^2,
$$

which is the area of a hemisphere. Thus

$$
g=\frac{2\pi r^2}{L^2},\qquad r\le\frac L2. \tag{6}
$$

The covered fraction of the substrate is $\theta=\pi r^2/L^2$, so $g=2\theta$ in this stage. The factor 2 is the ratio of the curved area of a hemisphere to its footprint. The rate passes the planar value when half the substrate is covered, at $r=L/\sqrt{2\pi}\approx0.399L$. Neighbours touch at $r=L/2$, where $\theta=\pi/4$ and

$$
g_{\rm c}=2\times\frac{\pi}{4}=\frac{\pi}{2}\approx1.571 .
$$

The subscript c stands for contact. It remains to show that the rate never exceeds this value later.

After contact, the surface of an island is cut off at the vertical planes halfway to its four neighbours. A point of the sphere beyond such a plane is closer to the neighbour's centre than to its own, so it lies inside the neighbouring ball and is no longer exposed. A point that stays within all four planes is closest to its own centre and lies inside no other ball. The lost area is thus the area of the sphere beyond the planes.

Write $a=L/2$ for the distance from a centre to a mid-plane. The whole cap beyond one plane consists of rings at an angle $\alpha$ from the plane's normal, each of area $2\pi r^2\sin\alpha\,d\alpha$. The cap ends where $\cos\alpha=a/r$, so its area is

$$
2\pi r^2\int_0^{\arccos(a/r)}\sin\alpha\,d\alpha
=2\pi r^2\left(1-\frac ar\right)=2\pi r(r-a).
$$

The substrate contains the axis of the cap and cuts it into equal halves. Only the upper half belongs to the film, and its area is $\pi r(r-a)$.

Four such half-caps are removed. They may be subtracted separately as long as they do not overlap. A point common to two adjacent caps would have $x>a$ and $y>a$, hence $r^2\ge x^2+y^2>2a^2$. There is no such point while $r\le\sqrt2\,a=L/\sqrt2$. In this interval

$$
\begin{aligned}
A&=2\pi r^2-4\pi r\left(r-\frac L2\right)\\
&=2\pi r^2-4\pi r^2+2\pi Lr\\
&=2\pi r(L-r).
\end{aligned}
$$

Completing the square, $r(L-r)=L^2/4-(r-L/2)^2$, gives

$$
g=\frac{\pi}{2}-2\pi\left(\frac rL-\frac12\right)^2,
\qquad \frac L2\le r\le\frac{L}{\sqrt2}. \tag{7}
$$

The rate falls from the moment of contact, but it starts to fall with zero slope. On the other side of contact, equation (6) has the slope $4\pi r/L^2$, which is $2\pi/L$ at $r=L/2$. The maximum is therefore a kink: a steep rise ends abruptly at the top of a parabola. At $r=0.47L$ the rate is 1.388, whereas at $r=0.53L$, equally far beyond contact, it is still 1.565.

The zero slope comes from a balance of two terms. At contact the hemisphere gains area at the rate $4\pi r=2\pi L$ per unit of radius. Each half-cap has the slope

$$
\frac{d}{dr}\left[\pi r(r-a)\right]=\pi(2r-a)\to\pi a=\frac{\pi L}{2},
$$

and four of them remove $2\pi L$. The loss is of first order in the overlap from the start, although the caps begin as points. The width of a shallow cap grows as the square root of its depth, so its area grows in proportion to the depth.

The last bare points lie at the corners of the cell, at the distance $L/\sqrt2$ from the nearest centres. When the islands reach them, the film closes, and (7) in its factored form gives

$$
g=2\pi\,\frac1{\sqrt2}\left(1-\frac1{\sqrt2}\right)
=\pi(\sqrt2-1)\approx1.301 .
$$

Closure of the film is thus not the end of the transient. The surface is still a set of domes with grooves between them, and it has 30 % more area than the substrate.

For $r\ge L/\sqrt2$ the integral (4) covers the whole cell. Its limits no longer depend on $r$, and the change of the rate follows from the integrand:

$$
\frac{d}{dr}\frac{r}{\sqrt{r^2-\rho^2}}
=\frac{1}{\sqrt{r^2-\rho^2}}-\frac{r^2}{(r^2-\rho^2)^{3/2}}
=-\frac{\rho^2}{(r^2-\rho^2)^{3/2}} .
$$

This is negative for every $\rho>0$, so the average falls steadily as the domes flatten. No second maximum can occur. Together with the rise in (6) and the fall in (7), this proves that the single maximum of $g$ is $\pi/2$ and that it lies at contact.

The closed film also has an explicit formula. The square cell consists of eight equal right triangles, each with $0\le\varphi\le\pi/4$ and $0\le\rho\le a/\cos\varphi$. The integral over $\rho$ is elementary, and

$$
A=8\int_0^{\pi/4}r\left[r-Q(\varphi)\right]d\varphi,
\qquad Q=\sqrt{r^2-\frac{a^2}{\cos^2\varphi}} .
$$

With $s=\sqrt{r^2-a^2}$, an antiderivative of $Q$ is

$$
F(\varphi)=r\arcsin\frac{r\sin\varphi}{s}-a\arcsin\frac{a\tan\varphi}{s}.
$$

To see this, note that $s^2-r^2\sin^2\varphi=r^2\cos^2\varphi-a^2=Q^2\cos^2\varphi$, so the first term has the derivative $r^2/Q$. Also $s^2-a^2\tan^2\varphi=r^2-a^2/\cos^2\varphi=Q^2$, so the second term contributes $-(a^2/\cos^2\varphi)/Q$. The sum is $Q^2/Q=Q$. Since $F(0)=0$,

$$
A=2\pi r^2-8r\left[r\arcsin\frac{r}{\sqrt2\,s}-a\arcsin\frac as\right],
\qquad r\ge\frac L{\sqrt2}. \tag{8}
$$

At closure $s=a$ and both arcsines equal $\pi/2$. The formula then reduces to $2\pi r^2-4\pi r(r-a)$, in agreement with the previous stage. At $r=L$ it gives $g=1.103$.

The thickness shows what the fast growth means for a nucleation delay. Up to contact, $H=2\pi r^3/(3L^2)$, so at contact

$$
H_{\rm c}=\frac{2\pi}{3L^2}\,\frac{L^3}{8}=\frac{\pi L}{12}\approx0.262L, \tag{9}
$$

while a planar film would have the thickness $0.5L$. For a thick film the height can be expanded in $\rho/r$:

$$
H=\left\langle\sqrt{r^2-\rho^2}\right\rangle
= r-\frac{\langle\rho^2\rangle}{2r}+\dots
= r-\frac{L^2}{12r}+\dots, \tag{10}
$$

where angle brackets denote the average over the cell. Here $\langle x^2\rangle=\langle y^2\rangle=L^2/12$ for a square of side $L$, hence $\langle\rho^2\rangle=L^2/6$. The lag $r-H$ behind the planar film tends to zero. In this model the growth above the planar rate eventually repays the whole of the early deficit, and no permanent delay remains.

A delay is nevertheless found if a straight line is fitted to the thickness during the transient. The tangent to $H(r)$ at some radius $r$ meets zero thickness at

$$
d=r-\frac Hg,\qquad
\frac{dd}{dr}=1-\frac{g^2-Hg'}{g^2}=\frac{Hg'}{g^2}, \tag{11}
$$

where $g'=dg/dr$. The intercept $d$ grows while the rate grows and shrinks while the rate falls. It is therefore largest at contact, where

$$
d_{\rm c}=\frac L2-\frac{\pi L/12}{\pi/2}=\frac L2-\frac L6=\frac L3 .
$$

This corresponds to an apparent delay of $L/(3G)$ cycles, although every island began to grow in the first cycle. For a tangent drawn later the intercept shrinks, but slowly. Equation (10) gives $g\approx1+L^2/(12r^2)$, hence $d\approx L^2/(6r)$, which is still about $0.07L$ at $r=2.4L$ and tends to zero only for a thick film. The apparent delay thus depends on where the line is fitted, and by itself it does not measure a time during which nothing grows.

## Other arrangements and a worked example

The symbols and results needed from the first half are these. Islands of radius $r=Gn$ grow for $n$ cycles at the planar growth per cycle $G$. The nearest-neighbour distance is $L$, the mean thickness is $H$, and the relative rate $g=dH/dr$ equals the exposed film area per island, $A$, divided by the substrate area per island. On the square lattice $g=2\pi r^2/L^2$ up to contact at $r=L/2$, where it reaches its maximum $\pi/2$. It then equals $2\pi r(L-r)/L^2$ until the film closes at $r=L/\sqrt2$, and afterwards it falls towards 1. Each neighbour removes a half-cap of area $\pi r(r-L/2)$ after contact.

It may seem obvious that the rate must peak when islands touch, but this depends on the number of neighbours. Let each island have $z$ nearest neighbours, and let $S$ be the substrate area per island. As long as the half-caps do not overlap and no farther neighbour has been touched,

$$
A=2\pi r^2-z\pi r\left(r-\frac L2\right),\qquad
\left.\frac{dA}{dr}\right|_{r=L/2^+}=2\pi L-\frac{z\pi L}{2}
=\pi L\left(2-\frac z2\right). \tag{12}
$$

The plus sign marks the slope just after contact. It is negative for more than four neighbours and positive for fewer. The square lattice, with four, is the marginal case, which is why its rate leaves the peak with zero slope.

On a triangular lattice $z=6$ and $S=\sqrt3L^2/2$. At contact $A=\pi L^2/2$, so $g=\pi/\sqrt3\approx1.814$. After contact $A=3\pi Lr-4\pi r^2$. This parabola has its top at $r=3L/8$, before contact, so the rate falls at once. The peak again lies at contact, and it is higher than on the square lattice because the denser packing puts more island area on the same substrate.

On a honeycomb lattice $z=3$. A hexagon of side $L$ has the area $3\sqrt3L^2/2$ and owns one third of each of its six corners, hence two islands, so $S=3\sqrt3L^2/4$. At contact the rate is $(\pi/2)L^2/S\approx1.209$. It continues to rise, because

$$
A=\frac{3\pi}{2}Lr-\pi r^2
$$

has its maximum at $r=3L/4$. There $A=9\pi L^2/16$ and $g=\sqrt3\,\pi/4\approx1.360$. The half-caps do not overlap before $r=L$, when the islands reach the centres of the hexagons and the film closes, so the formula holds at this maximum. Contact and peak are then two separate events.

A rectangular lattice shows how the statement for the square lattice changes under a distortion. Let the sides of the cell be $L$ and $bL$ with $b>1$. After contact along the short side, two half-caps are lost and $A=2\pi r^2-2\pi r(r-L/2)=\pi Lr$. The rate $g=\pi r/(bL)$ therefore goes on rising until contact along the long side, at $r=bL/2$, where it is again $\pi/2$. Beyond this point

$$
A=\pi Lr-2\pi r\left(r-\frac{bL}{2}\right),\qquad
\frac{dA}{dr}=\pi L(1+b)-4\pi r\le\pi L(1-b)<0 .
$$

This form holds until the film closes, and afterwards the rate falls as on the square lattice. The height of the peak survives this stretch, but the peak belongs to the second contact and not to the first. A shear acts differently. If the cell becomes a rhombus of side $L$ and angle $\beta$ between $60^\circ$ and $90^\circ$, then $S=L^2\sin\beta$ and the rate at contact is $\pi/(2\sin\beta)$, which is 1.626 for $\beta=75^\circ$.

Nucleation sites on a real surface seldom form a lattice. A simple disordered case is a set of sites placed independently at random with mean density $N$, all of them active from the first cycle. A point at height $z_h$ above the substrate is uncovered if no centre lies within the lateral distance $\sqrt{r^2-z_h^2}$. For independent sites this has the probability $\exp[-\pi N(r^2-z_h^2)]$. The mean thickness is the covered fraction summed over all heights,

$$
H=\int_0^r\left\{1-e^{-\pi N(r^2-z_h^2)}\right\}dz_h .
$$

The integrand vanishes at the upper limit, so differentiation acts only on the exponential:

$$
g=2\pi Nr\,e^{-\pi Nr^2}\int_0^r e^{\pi Nz_h^2}\,dz_h .
$$

With $u=r\sqrt{\pi N}$ and $t=z_h\sqrt{\pi N}$ this becomes

$$
g=2u\,D(u),\qquad D(u)=e^{-u^2}\int_0^u e^{t^2}\,dt, \tag{13}
$$

where $D$ is the Dawson function. A numerical search for the maximum gives $g=1.285$ at $u\approx1.50$. For the same density as the square lattice, $N=1/L^2$, this means $r\approx0.85L$. Some islands meet early and others grow for a long time into wide gaps, so the contacts no longer coincide and the peak is lower, broader and later.

As an example, take yttrium oxide grown from a metalorganic precursor and water on a surface with few reactive sites. Rough typical values are a planar growth of $G=0.12$ nm per cycle and a film density of 5.0 g/cm³. For the spacing of the islands take $L=10$ nm, which means $10^{12}$ islands per cm². Contact occurs at

$$
r=5.0\ {\rm nm},\qquad
n_{\rm c}=\frac{5.0\ {\rm nm}}{0.12\ {\rm nm}}=41.7\ {\rm cycles},
$$

when 78.5 % of the substrate is covered. The growth rate is then

$$
G\,\frac{\pi}{2}=0.12\times1.571=0.188\ {\rm nm\ per\ cycle}.
$$

A microbalance measures mass. The planar growth corresponds to $0.12\times10^{-7}\ {\rm cm}\times5.0\ {\rm g/cm^3}=60$ ng/cm² per cycle, and the peak to 94 ng/cm² per cycle.

At contact the mean thickness is $\pi\times10/12=2.6$ nm, about half of the 5.0 nm that a planar film would have. An island has the volume $(2\pi/3)\times5^3=262$ nm³. With the molar mass of 225.8 g/mol for Y₂O₃, it contains about 3500 formula units, enough for atomic graininess to matter little at this stage. The hemispherical shape is a separate assumption. Yttrium oxide often grows polycrystalline, and faceted islands need not advance equally in all directions, so the numbers below describe the model with these inputs. A smooth surface is a fair description of an island of this size. It is a poor one in the first few cycles.

The other events follow from the same clock. The rate passes the planar value after $0.399\times10/0.12=33.2$ cycles, about eight cycles before contact. The film closes after $7.07/0.12=58.9$ cycles. After closure, the falling rate comes within 5 % of the planar value only after 113 cycles, found by solving equation (8) numerically for $g=1.05$. A line drawn along the steepest part of the thickness curve suggests a delay of $10/(3\times0.12)=27.8$ cycles. After 200 cycles, however, the planar thickness is 24 nm and the actual lag is small. Equation (10) gives $100/(12\times24)=0.347$ nm, and a numerical average of the film height over the cell gives 0.351 nm. This is worth about three cycles of planar growth.

Cycles are whole events, so a measured rate is the thickness gained in one complete cycle. Integrating $g$ over each cycle gives a largest gain of 1.570 times the planar value, practically the same as $\pi/2$. It occurs in cycle 43. Contact falls within cycle 42, which still includes part of the steep rise, whereas cycle 43 lies wholly on the flat side of the kink.

The planar growth per cycle can be measured separately on a thick, closed film. The island density is harder to know in advance, because it depends on how the substrate was prepared. At fixed $G$ the contact cycle scales as $N^{-1/2}$, so a density ten times lower would delay contact by a factor of 3.2. As long as the growth per cycle does not depend on curvature, the relative height of the peak would stay the same. The regular lattice is an idealization too. With random sites of the same density, the peak falls from 1.571 to 1.285 times the planar rate, a reduction of 18 % relative to the lattice value, and it moves from 41.7 to 70.6 cycles. This matters if the position of a measured peak is used to count islands. Reading a peak at 70.6 cycles as the contact of a square lattice would give $L=2\times0.12\times70.6=16.9$ nm in place of 10 nm, and a density too low by a factor of 2.9.

Other neglected effects can be sized one at a time, with the remaining assumptions kept. The first is a spread of starting times. The rate was computed for 64 islands on a periodic square lattice, with births spaced evenly over the first 20 cycles and assigned to the sites at random. The film height was averaged on a fine grid, and the rate was taken from differences in this average. For this one assignment the peak is about 1.53 times the planar rate, with an uncertainty of about 0.01 from the finite differences, and it lies at about 57 cycles after the first birth. The mean birth comes after 10 cycles, so the islands are on average about 47 cycles old at the peak, somewhat older than the 41.7 cycles of the simultaneous case. A likely reason is the balance found at contact: the growth of the hemispheres is offset only when all four neighbours have been met, so the rate can go on rising while some pairs are still apart.

The second effect is the curvature of the islands. The amount adsorbed in a cycle may be limited by the packing of ligands at a height $\delta$ above the surface. On a sphere the area at that height is larger than the surface itself by the factor $(1+\delta/r)^2$. If the growth per cycle increases by this factor, then

$$
\frac{dr}{dn}=G\left(1+\frac\delta r\right)^2,\qquad
\frac1G\frac{dH}{dn}=\frac{A}{L^2}\left(1+\frac\delta r\right)^2 . \tag{14}
$$

Before contact the relative rate is $2\pi(r+\delta)^2/L^2$, which rises. After contact both factors on the right of (14) fall, since $A$ never increases there and $\delta/r$ shrinks. The peak therefore stays at contact, and its height becomes

$$
\frac\pi2\left(1+\frac{2\delta}{L}\right)^2
=1.571\times1.06^2=1.765
$$

for a rough ligand height of $\delta=0.3$ nm. This is 12 % above $\pi/2$. The number of cycles before contact changes more:

$$
\begin{aligned}
n_{\rm c}&=\frac1G\int_0^{L/2}\frac{r^2}{(r+\delta)^2}\,dr
=\frac1G\int_0^{L/2}\left[1-\frac{2\delta}{r+\delta}+\frac{\delta^2}{(r+\delta)^2}\right]dr\\
&=\frac1G\left[\frac L2-2\delta\ln\left(1+\frac{L}{2\delta}\right)
+\frac{\delta L}{L+2\delta}\right]=29.7\ {\rm cycles}.
\end{aligned}
$$

The shift of 12 cycles is an estimate at best, because much of it comes from islands no larger than a few ligands, where the factor is least reliable. The estimate also leaves out the grooves between touching islands, where crowding should reduce adsorption.

A seed of finite size has a simpler effect. With an initial radius $r_0$ the clock becomes $r=r_0+Gn$, and every event comes earlier by $r_0/G$. For $r_0=0.3$ nm this is 2.5 cycles, and the height of the peak is unchanged.

The shape of the islands can matter more than any of these. As an extreme case, let each island be half a cube with its sides parallel to the lattice, of width $2r$ and height $r$, and let all its faces advance by $G$ per cycle. The top has the area $4r^2$ and each of the four sides $2r^2$, so

$$
g=\frac{4r^2+4\times2r^2}{L^2}=\frac{12r^2}{L^2},
$$

which reaches 3 as the cubes come into contact at $r=L/2$. All side faces then vanish together, and the rate drops at once to 1. Real crystallites are not aligned in this way, and the value is not a prediction for yttrium oxide. It shows that $\pi/2$ is a property of hemispheres on a square or rectangular lattice, and not a general limit on growth from islands. A measured peak above or below $\pi/2$ cannot by itself identify the cause, since shape, arrangement, starting times and curvature all change its height.
